# Cyclotron Mass from the Thermal Damping of Two-Dimensional Quantum Oscillations

**Q.** You measure the resistance of a two-dimensional electron gas in a magnetic field, see it oscillate, warm the sample, and read a mass from the way the oscillations shrink. Many things shrink on warming. Why should this one know about a mass?

**A.** Because the field supplies an energy ruler that depends on the mass. The Landau levels are spaced by \(\hbar\omega_c\), with \(\omega_c=eB/m\), and the thermal width of the Fermi function is a few \(k_BT\). Smearing becomes strong when the second is comparable with the first. If we know \(T\) and \(B\), the amount of smearing measures \(m\). To make this quantitative we need the density of states, its effect on the resistance, and the thermal average, in that order.

**Q.** Then start with the density of states. Real levels are not sharp.

**A.** Take one occupied subband, a parabolic band and levels \(E_n=\hbar\omega_c(n+\tfrac12)\). Give each level a Lorentzian shape of half-width \(\Gamma=\hbar/2\tau_q\), where \(\tau_q\) is the quantum lifetime, and assume that \(\Gamma\) depends on neither energy nor temperature. Spin splitting is left out for now. Relative to its zero-field value \(g_0=m/\pi\hbar^2\), the density of states is

\[
G(E)=\hbar\omega_c\sum_n\frac{\Gamma/\pi}{(E-E_n)^2+\Gamma^2}.
\]

Far above the bottom of the band, let \(n\) run over all integers. Then \(G\) has period \(\hbar\omega_c\) and a Fourier series. In its coefficient, the integral over one period of a sum over all levels joins into one integral over the whole energy axis:

\[
c_s=\int_{-\infty}^{\infty}\frac{\Gamma/\pi}{(E-\hbar\omega_c/2)^2+\Gamma^2}\,e^{-2\pi isE/\hbar\omega_c}\,dE
=(-1)^s e^{-2\pi|s|\Gamma/\hbar\omega_c}.
\]

The sign comes from the offset \(\hbar\omega_c/2\), the exponential from the Fourier transform of a Lorentzian. Inserting \(\Gamma\) and pairing \(s\) with \(-s\) gives

\[
G(E)=1+2\sum_{s\ge1}(-1)^s r^s\cos\frac{2\pi sE}{\hbar\omega_c},\qquad r=e^{-\pi/\omega_c\tau_q}.
\]

The number \(r\) is the Dingle factor.

**Q.** You added levels at negative energy that do not exist.

**A.** Their tails contribute approximately

\[
\frac{\Gamma}{\pi}\int_0^\infty\frac{d\varepsilon}{(E+\varepsilon)^2}=\frac{\Gamma}{\pi E},
\]

which is smooth and small when \(\Gamma\ll E\). It cannot imitate an oscillation. The numerical example below uses the true ladder, without these levels, so their absence will be visible.

**Q.** A density of states is not a resistance. How do you connect them?

**A.** By diffusion of the orbit centres, valid in a classically strong field, \(\omega_c\tau_{tr}\gg1\), where \(\tau_{tr}\) is the transport time. For isotropic scattering, a collision replaces one radius vector of length \(R_c\) by another of random direction, so the centre moves by a mean square distance \(2R_c^2\). In a plane, the mean square displacement is \(4Dt\), hence \(D=R_c^2/2\tau\). For anisotropic scattering the weight \(1-\cos\phi\) of the scattering angle \(\phi\) turns \(\tau\) into \(\tau_{tr}\).

To leading order the scattering rate is proportional to the number of final states: \(1/\tau=G/\tau_{tr}\). With \(R_c^2=2E/m\omega_c^2\),

\[
\sigma_{xx}=e^2\int(-f')\,g_0G\,D\,dE
=\frac{ne^2}{m\omega_c^2\tau_{tr}}\int(-f')\frac{E}{\mu}G^2\,dE ,
\]

where \(f\) is the Fermi function, \(\mu\) the chemical potential and \(n=g_0\mu\) the density. One factor \(G\) counts carriers, the other counts final states. In a strong field \(\rho_{xx}\simeq\sigma_{xx}/\sigma_{xy}^2\) with \(|\sigma_{xy}|=ne/B\). The powers of \(B\) cancel:

\[
\frac{\rho_{xx}}{\rho_0}=\int(-f')\frac{E}{\mu}G^2\,dE,\qquad \rho_0=\frac{m}{ne^2\tau_{tr}}.
\]

The neglected corrections are of relative order \(1/(\omega_c\tau_{tr})^2\).

**Q.** That is quadratic in \(G\), while a clean harmonic law needs something linear.

**A.** For \(r\ll1\), write \(G=1+\delta G\), so that \(G^2\simeq1+2\delta G\). The first harmonic of \(\delta G\) is \(-2r\cos(2\pi E/\hbar\omega_c)\), and doubling it gives \(-4r\cos(2\pi E/\hbar\omega_c)\) before thermal averaging. The mass will not depend on the 4. It will depend on the prefactor being independent of temperature.

**Q.** Now the average. I suspect that the Fermi function gives some bell-shaped factor that people approximate.

**A.** It gives a closed form. Put \(u=(E-\mu)/k_BT\). Then

\[
-f'(E)\,dE=\frac{du}{4\cosh^2(u/2)},\qquad
\frac{2\pi sE}{\hbar\omega_c}=\frac{2\pi s\mu}{\hbar\omega_c}+ku,\qquad
k=\frac{2\pi sk_BT}{\hbar\omega_c}.
\]

Expand the cosine of the sum. The part with \(\sin ku\) is odd and integrates to zero against the even weight. The harmonic keeps its phase at \(\mu\) and is multiplied by

\[
I(k)=\int_{-\infty}^{\infty}\frac{e^{iku}}{4\cosh^2(u/2)}\,du .
\]

Extending the lower limit from \(-\mu/k_BT\) to \(-\infty\) costs a term of order \(e^{-\mu/k_BT}\).

Integrate around a rectangle whose lower side is the real axis and whose upper side is shifted by \(2\pi i\). Since \(\cosh(u/2+i\pi)=-\cosh(u/2)\), the squared denominator is unchanged on the upper side, while the exponential gains \(e^{-2\pi k}\). That side is traversed backwards and the short sides vanish at infinity, so the contour integral is \(I(1-e^{-2\pi k})\).

The enclosed pole is at \(u=i\pi\). With \(u=i\pi+v\), \(\cosh(u/2)=i\sinh(v/2)\), and

\[
\frac{e^{iku}}{4\cosh^2(u/2)}=-\frac{e^{-\pi k}e^{ikv}}{4\sinh^2(v/2)}
=-\frac{e^{-\pi k}}{v^2}\,(1+ikv+\dots).
\]

The coefficient of \(1/v\) is \(-ike^{-\pi k}\). Multiplying by \(2\pi i\) gives \(2\pi ke^{-\pi k}\), hence

\[
I(k)=\frac{2\pi ke^{-\pi k}}{1-e^{-2\pi k}}=\frac{\pi k}{\sinh\pi k}.
\]

Since \(\pi k=sX\), the Lifshitz-Kosevich thermal factor is

\[
R_s=\frac{sX}{\sinh sX},\qquad X=\frac{2\pi^2k_BT}{\hbar\omega_c}=\frac{2\pi^2k_BT\,m}{\hbar eB}.
\]

Direct quadrature for six values of \(X\) from 0.1 to 6 and for \(s=1,2\) agrees with this to better than \(10^{-15}\).

**Q.** You dropped the factor \(E/\mu\) in the resistance integral.

**A.** It equals \(1+(k_BT/\mu)u\). Its second term picks out the odd part of the cosine and adds a contribution proportional to \((k_BT/\mu)\sin(2\pi\mu/\hbar\omega_c)\). This is small, and it vanishes at the maxima and minima of the cosine, where I shall read the amplitude. To leading order,

\[
\frac{\Delta\rho}{\rho_0}=-4r\,\frac{X}{\sinh X}\cos\frac{2\pi\mu}{\hbar\omega_c}.
\]

**Q.** What does the factor look like at its two ends?

**A.** For small \(X\), \(\sinh X=X+X^3/6+\dots\), so \(R_1\simeq1-X^2/6\). The amplitude saturates on cooling, and very cold data carry little information about the mass. For large \(X\), \(\sinh X\simeq e^X/2\), so \(R_1\simeq2Xe^{-X}\). Here the mass sits in an exponent, but the signal is weak. Higher harmonics have \(sX\) in place of \(X\) and die sooner.

**Q.** Give me numbers. And do not make the data from the formula you want to confirm.

**A.** Use a model in the regime of a GaN channel under an AlN barrier: density \(10^{13}\ \mathrm{cm^{-2}}\), \(m=0.200\,m_e\), \(\tau_q=0.10\) ps. The Fermi energy is \(E_F=\pi\hbar^2n/m=119.7\) meV. Dividing by \(\hbar\omega_c\) gives

\[
\frac{E_F}{\hbar\omega_c}=\frac{nh}{2eB}=\frac{F}{B},\qquad F=206.78\ \mathrm T .
\]

Apart from a shift of less than 0.1% in field, caused by the changing envelope and by the factor \(E/\mu\), a resistance minimum lies at integer \(F/B\), where the chemical potential is midway between levels. For \(F/B=20\) the field is \(B_0=10.339\) T, the level spacing 5.985 meV, the half-width 3.29 meV and \(r=0.0316\). The neighbouring maxima, at half-integer \(F/B\), are at 10.087 and 10.604 T to the same accuracy.

At each temperature the resistance integral with its full \(G^2\) is evaluated from the explicit ladder \(n\ge0\) at these three fields. The amplitude \(A\) is half the difference between the mean of the two maxima and the minimum. A constant background cancels. So does a second harmonic, apart from its slow change with field, because it has the same sign at all three points.

In practical units,

\[
X=14.693\,\frac{(m/m_e)(T/\mathrm K)}{B/\mathrm T},
\]

so at \(B_0\) we have \(X=14.693\times0.200/10.339=0.2842\) per kelvin. The results, in percent of \(\rho_0\), are:

| \(T\) (K) | \(X\) | \(A\), ladder | \(4rX/\sinh X\) |
|---|---|---|---|
| 2 | 0.568 | 11.93 | 11.98 |
| 4 | 1.137 | 10.22 | 10.27 |
| 8 | 2.274 | 5.95 | 5.98 |
| 16 | 4.548 | 1.218 | 1.217 |

**Q.** The ladder value starts 0.4% below the formula and ends slightly above it. Is that numerical noise?

**A.** It has identifiable causes. The missing negative levels lower the amplitude by \(\Gamma/\pi\mu=3.29/(\pi\times119.7)=0.9\%\). The changing envelope raises it. If the envelope changes by factors \(e^{\pm\delta}\) from the minimum to the two maxima, the reading is

\[
\frac A2\,(1+\cosh\delta)\simeq A\left(1+\frac{\delta^2}{4}\right).
\]

Differentiating \(\ln(rX/\sinh X)\) with respect to \(\ln(1/B)\), and using the relative step \(1/40\) in \(1/B\), gives

\[
|\delta|\simeq\frac{\ln(1/r)+X\coth X-1}{40}.
\]

This is 0.09 at 2 K and 0.18 at 16 K, so the reading rises by 0.2% and 0.8%. At these two temperatures the remaining 0.2 to 0.3% comes mainly from higher powers of \(r\), which the formula omits: they alter the first harmonic slightly, add a third, and add \(2r^2\) to the smooth part of \(G^2\), which changes slowly with field and so does not cancel completely.

**Q.** How do you get the mass if you do not know the prefactor?

**A.** Fit \(A(T)=A_0X/\sinh X\) at fixed \(B\), with \(A_0\) and \(m\) free. The eight temperatures from 2 to 16 K give \(m=0.1999\,m_e=1.82\times10^{-31}\) kg, within 0.1% of the input. The fitted prefactor is 12.58% of \(\rho_0\), against \(4r=12.63\%\).

Two temperatures suffice, and if one is twice the other the mass has a closed form. Since \(\sinh2X=2\sinh X\cosh X\),

\[
\frac{A(T)}{A(2T)}=\frac{X}{\sinh X}\,\frac{2\sinh X\cosh X}{2X}=\cosh X,
\]

and therefore

\[
m=\frac{\hbar eB}{2\pi^2k_BT}\,\operatorname{arccosh}\frac{A(T)}{A(2T)}.
\]

For 4 and 8 K the ratio is 1.7178, whose inverse hyperbolic cosine is 1.1361. Then \(m/m_e=1.1361\times10.339/(14.693\times4)=0.1999\).

**Q.** An inverse hyperbolic cosine could amplify errors badly.

**A.** Call the ratio \(R\). From \(R=\cosh X\) we have \(\delta R=\sinh X\,\delta X\), so

\[
\frac{\delta m}{m}=\frac{\delta X}{X}=\frac{\coth X}{X}\,\frac{\delta R}{R}.
\]

At 4 K the gain is 1.08. Raising the ratio by 1% moves the mass from 0.1999 to \(0.2020\,m_e\), as predicted. At small \(X\) the gain grows as \(1/X^2\).

High temperature is no remedy if the noise \(\epsilon\) in \(A\) is fixed. Counting the noise of the weaker amplitude alone, \(\delta R/R=\epsilon/A(2T)=(\epsilon/A_0)\sinh(2X)/2X\), and so

\[
\frac{\delta m}{m}=\frac{\epsilon}{A_0}\,\frac{\cosh^2X}{X^2}.
\]

This is smallest when \(X\tanh X=1\), or \(X\simeq1.2\). Here that means a lower temperature near 4 K.

**Q.** I would rather plot \(\ln(A/T)\) against \(T\) and take the slope. A straight line is easier to judge.

**A.** It is straight at large \(X\). At fixed \(B\), \(A/T\propto1/\sinh X\), so

\[
\frac{d}{dT}\ln\frac AT=-\frac XT\coth X .
\]

Reading the slope as \(-X/T\) overestimates the mass by \(\coth X\) locally. For two points the factor is the average

\[
\frac{1}{X_2-X_1}\int_{X_1}^{X_2}\coth X\,dX=\frac{\ln(\sinh X_2/\sinh X_1)}{X_2-X_1}.
\]

Between 2 and 8 K this is 1.22, and the line gives \(0.244\,m_e\). Between 10 and 16 K it is 1.002, and the line gives \(0.200\,m_e\). The straight line is safe for this model once the colder point has \(X\) near 3 or more.

**Q.** You kept the chemical potential fixed. An isolated gas has fixed density, so \(\mu\) must oscillate too.

**A.** It does. Integrating \(G\) from zero to \(E\) and averaging thermally as before, the condition of fixed density becomes

\[
E_F=\mu+\sum_{s\ge1}(-1)^s r^s\,\frac{\hbar\omega_c}{\pi s}\,R_s\sin\frac{2\pi s\mu}{\hbar\omega_c}.
\]

To first order in \(r\),

\[
\mu-E_F=\frac{\hbar\omega_c}{\pi}\,r\,\frac{X}{\sinh X}\sin\frac{2\pi E_F}{\hbar\omega_c}.
\]

At 2 K and \(F/B=20.25\), where the sine is 1, this shift is 0.054 meV, about 1% of the level spacing, and a numerical solution at fixed density gives the same value. At the three fields I used, \(2F/B\) is an integer, every sine vanishes, and \(\mu=E_F\) solves the full condition. The amplitude is therefore unaffected. For a larger \(r\) the oscillation between these points would become distorted.

**Q.** And spin?

**A.** It gives two ladders shifted by \(\pm\tfrac12g\mu_BB\), and hence two cosines with phases \(\pm\varphi\), where

\[
\varphi=\frac{2\pi}{\hbar\omega_c}\,\frac{g\mu_BB}{2}=\frac{\pi g}{2}\,\frac{m}{m_e},\qquad \mu_B=\frac{e\hbar}{2m_e}.
\]

If spin is conserved in scattering, averaging the two multiplies the amplitude by \(\cos\varphi\). For \(g=2\) this is 0.809. The factor does not depend on temperature if \(g\) does not, and the fit to the split ladders still gives \(0.200\,m_e\). An amplitude read at one field would, however, give a wrong \(\tau_q\) if this factor were ignored.

**Q.** Which mass is it, if the band is not parabolic?

**A.** The one that sets the level spacing at the Fermi energy. Take \(E(1+\alpha E)=\hbar\omega_0(n+\tfrac12)\), where \(\omega_0=eB/m_0\) and \(m_0\) is the band-edge mass. Differentiating with respect to \(n\) gives

\[
\frac{dE}{dn}=\frac{\hbar\omega_0}{1+2\alpha E},\qquad m=m_0(1+2\alpha E_F).
\]

The thermal integral needs the phase to be nearly linear in energy over a few \(k_BT\), and this is its local slope. With \(m_0=0.200\,m_e\), \(\alpha=0.20\) per eV and the same density, \(E_F\) becomes 117.0 meV and the formula gives \(0.2094\,m_e\). The fit to the nonparabolic ladder gives \(0.2091\,m_e\).

**Q.** What would mislead you without spoiling the fit?

**A.** A level width that grows with temperature. Suppose a phonon-like process adds a scattering rate \(e/m\mu_{ph}\), treated here as ordinary lifetime broadening, with \(\mu_{ph}\propto1/T\) for simplicity. The amplitude gains a factor \(e^{-\pi/\mu_{ph}B}\), whose exponent is linear in \(T\), like \(-X\) at large \(X\). With an assumed \(\mu_{ph}=10^5\ \mathrm{cm^2/Vs}\) at 10 K, the fitted mass rises to \(0.2026\,m_e\), 1.4% above the fit without this process. Real acoustic phonons follow such a linear law only above the Bloch-Grüneisen temperature \(2\hbar v_sk_F/k_B\), with \(v_s\) the sound velocity and \(k_F\) the Fermi wave number. At this density it is roughly 50 to 100 K, and well below it their scattering rate falls faster on cooling. That rate is not what damps the oscillation, however. Electron-phonon coupling also makes the mass depend on energy and temperature, and in the leading term of the amplitude the two effects combine into a mass \(m(1+\lambda)\), above and below the Bloch-Grüneisen temperature alike. Here \(\lambda\) is defined by the high-temperature half-width \(\pi\lambda k_BT\) and is about 0.011 for the assumed \(\mu_{ph}\). The fitted mass is thus a dressed quasiparticle mass, not the bare band mass. The example shows the direction of the shift, not its mechanism or its size in GaN.

Thermometry matters as directly, because \(X\) contains the product \(mT\). If every electron temperature is 1% higher than recorded, the mass comes out 1% too large. If the measuring current heats the electrons at the coldest point alone, \(A(T)\) is too small there, the ratio \(A(T)/A(2T)\) falls, and the two-temperature mass is too small.

**Q.** How close is all this to a real transistor structure?

**A.** The mass, the lifetime and a low-temperature transport mobility of \(10^4\ \mathrm{cm^2/Vs}\) are rough typical values for GaN channels. The density is on the low side for an AlN barrier, where two or three times as much is common. With the assumed mobility, \(1/(\omega_c\tau_{tr})^2=0.009\) at \(B_0\), so the strong-field formula is adequate. The assumption that moves the mass most among those sized here is parabolicity. The strictly two-dimensional band above puts the measured value about 5% above the band-edge mass. That counts only the in-plane energy. In a real well the kinetic energy of the motion across the channel, of order 70 meV here, enters \(2\alpha E\) as well and raises the excess to 7% or a little more. A triangular well with half the interface field, 0.95 MV/cm, and a flat 2 eV barrier puts the second subband 209 meV above the first, beyond the 120 meV Fermi energy. This does not settle that only one subband is occupied. The electrons' own charge flattens the real well away from the interface and brings the second subband down. If little field remains in the buffer, the spacing can fall below the Fermi energy; a residual field or a back barrier raises it again. The one-subband model used here therefore has to be checked for each structure. In an ideal triangular well the spacing grows as \(n^{2/3}\) and \(E_F\) as \(n\), so the ratio of spacing to Fermi energy falls as \(n^{-1/3}\) at higher density; a second occupied subband would add another frequency, to be separated before fitting. The same estimate puts 0.8% of the electron's probability in the AlN, so a moderately different mass there would shift the result by less than 1%.

**Q.** Could I check the mass at the temperature where the transistor works?

**A.** Not by this method. At 300 K and \(B_0\), \(X=85\) and the thermal factor is about \(10^{-35}\). The method gives the low-temperature mass at the Fermi energy, and carrying it over to a hot device needs a separate argument about the band. The remaining temperatures and estimates are in the numerical output.

## Computed results

```
electron density: 1.00e+13 cm^-2
input mass: 0.200 m_e
quantum lifetime: 0.10 ps
quantum mobility: 879 cm2/Vs
Fermi energy: 119.69 meV
oscillation frequency in 1/B: 206.78 T
field of the minimum B0: 10.339 T
fields of the two maxima: 10.087, 10.604 T
level spacing at B0: 5.985 meV
level half-width: 3.291 meV
Dingle factor at B0: 0.03158
X per kelvin at B0: 0.28422 1/K
X per (m/m_e)(T/K)/(B/tesla): 14.6932
largest error, level sum vs series: 1.8e-06
largest error, thermal integral: 6.7e-16
T (K) | X | X/sinh X | swing (% of rho0) | formula (%)
2 | 0.5684 | 0.94811 | 11.9282 | 11.9769
4 | 1.1369 | 0.81315 | 10.2248 | 10.2721
6 | 1.7053 | 0.64092 | 8.0599 | 8.0964
8 | 2.2738 | 0.47305 | 5.9522 | 5.9758
10 | 2.8422 | 0.33251 | 4.1873 | 4.2004
12 | 3.4107 | 0.22548 | 2.8426 | 2.8483
14 | 3.9791 | 0.14889 | 1.8795 | 1.8808
16 | 4.5476 | 0.09635 | 1.2183 | 1.2172
full fit: mass 0.19985 m_e = 1.8205e-31 kg
full fit: prefactor 12.575 % of rho0
4 x Dingle factor: 12.632 %
amplitude ratio A(4 K)/A(8 K): 1.71782
two-temperature mass: 0.19986 m_e
same with ratio 1 % larger: 0.20201 m_e
error gain coth(X)/X at 4 K: 1.081
straight-line mass, 2 and 8 K: 0.2441 m_e
straight-line mass, 10 and 16 K: 0.1999 m_e
predicted line factors: 1.2206, 1.0019
Zeeman (g = 2): amplitude factor 0.8090, fitted mass 0.19964 m_e
nonparabolicity alpha: 0.20 1/eV, Fermi energy 116.96 meV
nonparabolic mass: fit 0.20914, formula 0.20936 m_e
phonon mobility assumed at 10 K: 1e+05 cm2/Vs
fitted mass with phonon broadening: 0.20257 m_e
chemical-potential swing at 2 K: 0.0539 meV (formula 0.0539)
largest shift at the three fields used: 1.4e-14 meV
transport mobility assumed: 10000 cm2/Vs
1/(omega_c tau_tr)^2 at B0: 0.0094
well field: 0.952 MV/cm (eps_r = 9.5)
subband spacing: 209.4 meV
probability in barrier (2.0 eV): 0.78 %
Fermi energy / kT at 16 K: 86.8
at 300 K: X = 85.27, X/sinh X = 1.6e-35
```
